# Bulk susceptibility shifts from the Lorentz sphere, and Evans' method: verification in Python

```python
"""Bulk susceptibility shifts and Evans' method.

Result under test: the field at a nucleus in a magnetized liquid is
B_nuc/B0 = (1 + chi/3)/(1 + N*chi), about 1 + (1/3 - N)*chi.
chi: SI volume susceptibility; N: demagnetizing factor along B0.
N = 1/3 (sphere), 0 (long parallel cylinder), 1/2 (perpendicular).
Evans' method, parallel tubes: shift/frequency = (chi_solution-chi_solvent)/3.
Units are SI unless stated; lattice lengths are in lattice spacings.
"""
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation


def lattice_factor(x, y, z, site, axis):
    """Field/(mu0 M) at a site from all other unit-density point dipoles."""
    d = [x - site[0], y - site[1], z - site[2]]
    r2 = d[0]**2 + d[1]**2 + d[2]**2
    own_site = r2 == 0
    r2 = np.where(own_site, 1.0, r2)
    terms = (3 * d[axis]**2 - r2) / r2**2.5
    return np.sum(np.where(own_site, 0.0, terms)) / (4 * np.pi)


def sphere_points(radius):
    n = np.arange(-int(radius), int(radius) + 1, dtype=float)
    x, y, z = np.meshgrid(n, n, n, indexing="ij")
    keep = x**2 + y**2 + z**2 < radius**2
    return x[keep], y[keep], z[keep]


def cylinder_points(radius, half_count):
    n = np.arange(-int(radius), int(radius) + 1, dtype=float)
    x, y = np.meshgrid(n, n, indexing="ij")
    keep = x**2 + y**2 < radius**2
    z = np.arange(-half_count, half_count + 1, dtype=float)
    return x[keep][:, None], y[keep][:, None], z[None, :]


# Whole-body dipole sums at off-centre sites, without any Lorentz cavity.
sum_sphere = lattice_factor(*sphere_points(30.3), (7, 4, 2), 2)
long_cylinder = cylinder_points(24.5, 400)
sum_parallel = lattice_factor(*long_cylinder, (5, 3, 0), 2)
sum_perp = lattice_factor(*long_cylinder, (5, 3, 0), 0)
# Tolerance covers mainly the finite length of the cylinder.
assert abs(sum_sphere) < 0.005
assert abs(sum_parallel - 1 / 3) < 0.005
assert abs(sum_perp + 1 / 6) < 0.005


def end_factor(half_length, radius):
    """Demagnetizing factor at the centre of a finite parallel cylinder."""
    return 1 - half_length / np.hypot(half_length, radius)


short_radius, short_half_length = 12.3, 24.5
sum_short = lattice_factor(*cylinder_points(short_radius, 24), (0, 0, 0), 2)
short_formula = 1 / 3 - end_factor(short_half_length, short_radius)
assert abs(sum_short - short_formula) < 0.005

# Demagnetizing fields from surface charge, at off-centre points.
phi = np.arange(400) * 2 * np.pi / 400
cos_nodes, weights = np.polynomial.legendre.leggauss(100)
ct, ph = np.meshgrid(cos_nodes, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
surface = np.stack([st * np.cos(ph), st * np.sin(ph), ct])
separation = np.array([0.3, 0.1, 0.2])[:, None, None] - surface
distance = np.sqrt(np.sum(separation**2, axis=0))
integrand = ct * separation[2] / distance**3
H_sphere = np.sum(weights[:, None] * integrand) * 2 * np.pi / 400 / (4 * np.pi)
dx, dy = 0.3 - np.cos(phi), 0.2 - np.sin(phi)
H_cylinder = np.mean(np.cos(phi) * dx / (dx**2 + dy**2))
assert abs(H_sphere + 1 / 3) < 1e-8
assert abs(H_cylinder + 1 / 2) < 1e-8

# Near neighbours: a random cluster turned through the icosahedral rotations.
rng = np.random.default_rng(4)
directions = rng.normal(size=(12, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
distances = rng.uniform(1.0, 1.5, 12)
field_isotropic, field_anisotropic = [], []
for matrix in Rotation.create_group("I").as_matrix():
    u = directions @ matrix.T
    z_axis = np.array([0.0, 0.0, 1.0])
    m_iso = np.tile(z_axis, (12, 1))
    m_aniso = m_iso + 0.3 * (u * u[:, 2:3] - m_iso / 3)
    for moments, store in ((m_iso, field_isotropic),
                           (m_aniso, field_anisotropic)):
        radial = np.sum(u * moments, axis=1)
        bz = (3 * radial * u[:, 2] - moments[:, 2]) / distances**3
        store.append(np.sum(bz) / (4 * np.pi))
largest_fixed = np.max(np.abs(field_isotropic))
mean_isotropic = np.mean(field_isotropic)
mean_anisotropic = np.mean(field_anisotropic)
assert largest_fixed > 0.01
assert abs(mean_isotropic) < 1e-12
assert mean_anisotropic > 0.01

# Sphere boundary-value problem at large chi: the zero holds to all orders.
chi_large = 0.5
# Unknowns: inner field and outer dipole coefficient, for unit radius and H0.
inner_H, _ = np.linalg.solve([[1, 1], [1 + chi_large, -2]], [1, 1])
sphere_ratio = inner_H * (1 + chi_large / 3)
assert abs(sphere_ratio - 1) < 1e-12

# Model parameters of the worked example.
frequency = 400e6          # Hz
observed_shift = 240.0     # Hz, solution minus pure solvent
concentration = 10.0       # mol/m^3
temperature = 300.0        # K
chi_solvent = -9.0e-6
density_solvent = 1000.0   # kg/m^3
density_solution = 1002.0  # kg/m^3
molar_mass = 0.400         # kg/mol
chi_dia = -2.5e-9          # m^3/mol, solute diamagnetism
tube_half_length, tube_radius = 20.0, 2.0  # mm

mu_B = const.physical_constants["Bohr magneton"][0]
mu_0 = const.mu_0
gamma_p = const.physical_constants["proton gyromag. ratio"][0]
B0 = 2 * np.pi * frequency / gamma_p


def evans(shift):
    """Return delta chi, two solvent corrections, chi_M, chi_para, mu_eff."""
    delta = 3 * shift / frequency
    mass_term = molar_mass * chi_solvent / density_solvent
    density_term = (chi_solvent * (density_solvent - density_solution)
                    / (density_solvent * concentration))
    chi_molar = delta / concentration + mass_term + density_term
    chi_para = chi_molar - chi_dia
    mu_eff = np.sqrt(3 * const.k * temperature * chi_para
                     / (mu_0 * const.N_A * mu_B**2))
    return delta, mass_term, density_term, chi_molar, chi_para, mu_eff


# Forward simulation for S = 5/2, g = 2: thermal level sum, then lattice shift.
m_levels = np.arange(-2.5, 3.0)
boltzmann = np.exp(-2 * mu_B * B0 * m_levels / (const.k * temperature))
mean_moment = -2 * mu_B * np.sum(m_levels * boltzmann) / np.sum(boltzmann)
chi_ions = mu_0 * concentration * const.N_A * mean_moment / B0
solvent_mass = density_solution - concentration * molar_mass
chi_mixture = (chi_ions + concentration * chi_dia
               + chi_solvent * solvent_mass / density_solvent)
simulated_shift = frequency * sum_parallel * (chi_mixture - chi_solvent)
mu_recovered = evans(simulated_shift)[-1]
mu_spin_52 = 2 * np.sqrt(2.5 * 3.5)
mu_spin_2 = 2 * np.sqrt(2.0 * 3.0)
# Tolerance covers the finite lattice cylinder and slight spin saturation.
assert abs(mu_recovered / mu_spin_52 - 1) < 0.01

delta_chi, mass_corr, density_corr, chi_M, chi_para, mu_eff = evans(
    observed_shift)
mu_uncorrected = np.sqrt(3 * const.k * temperature * delta_chi / concentration
                         / (mu_0 * const.N_A * mu_B**2))

# Perpendicular coaxial tubes, glass neglected: solvent inside, solution
# in the annulus.
a, b = 1.0, 2.0
chi_solution = chi_solvent + delta_chi
mu_i, mu_a = 1 + chi_solvent, 1 + chi_solution
# Unknowns: inner field, annulus uniform field, annulus and outer dipoles.
system = np.array([[-a, a, -1 / a, 0],
                   [mu_i, -mu_a, -mu_a / a**2, 0],
                   [0, -b, 1 / b, -1 / b],
                   [0, mu_a, mu_a / b**2, -1 / b**2]])
H_i, H_a, dipole_a, _ = np.linalg.solve(system, [0, 0, -b, 1])
inner_shift = H_i * (1 + chi_solvent / 3) - 1
ring_field = (H_a + dipole_a * np.cos(2 * phi) / a**2) * (1 + chi_solution / 3)
ring_shift = np.mean(ring_field) - 1
perp_shift = frequency * (ring_shift - inner_shift)
ring_amplitude = frequency * (np.max(ring_field) - np.min(ring_field)) / 2
assert abs(inner_shift + chi_solvent / 6) < 1e-9
assert abs(ring_shift + chi_solution / 6) < 1e-9
assert abs(perp_shift + frequency * delta_chi / 6) < 0.1
assert abs(ring_amplitude - frequency * delta_chi / 2) < 0.1

N_tube = end_factor(tube_half_length, tube_radius)

print("TESTS OF THE SHAPE FACTORS (dimensionless)")
print(f"Lattice sum, sphere: {sum_sphere:.4f}")
print(f"Lattice sum, long parallel cylinder: {sum_parallel:.4f}")
print(f"Lattice sum, long perpendicular cylinder: {sum_perp:.4f}")
print(f"Short parallel cylinder, lattice sum: {sum_short:.4f}")
print(f"Short parallel cylinder, formula: {short_formula:.4f}")
print(f"Surface-charge H/M, sphere: {H_sphere:.6f}")
print(f"Surface-charge H/M, perpendicular cylinder: {H_cylinder:.6f}")
print(f"Cluster, largest field among sampled rotations: {largest_fixed:.4f}")
print(f"Cluster average, isotropic moments: {abs(mean_isotropic):.1e}")
print(f"Cluster average, anisotropic moments: {mean_anisotropic:.4f}")
print(f"Sphere B_nuc/B0 at chi = {chi_large}: {sphere_ratio:.6f}")
print("MODEL INPUTS")
print(f"Proton frequency: {frequency / 1e6:.0f} MHz")
print(f"Applied field: {B0:.3f} T")
print(f"Observed parallel shift: {observed_shift:.0f} Hz")
print(f"Concentration: {concentration:.0f} mol/m^3")
print(f"Temperature: {temperature:.0f} K")
print(f"Solvent susceptibility (SI): {chi_solvent:.2e}")
print(f"Solvent density: {density_solvent:.0f} kg/m^3")
print(f"Solution density: {density_solution:.0f} kg/m^3")
print(f"Solute molar mass: {molar_mass:.3f} kg/mol")
print(f"Solute diamagnetism: {chi_dia:.2e} m^3/mol")
print("SOLVENT SHIFT BY SHAPE")
for name, N in (("sphere", 1 / 3), ("parallel", 0), ("perpendicular", 1 / 2)):
    ratio = (1 + chi_solvent / 3) / (1 + N * chi_solvent)
    print(f"Solvent shift, {name}: {abs(ratio - 1) * 1e6:.3f} ppm in size,"
          f" sign {int(np.sign(round((ratio - 1) * 1e6, 6)))}")
print("EVANS RESULT")
print(f"Susceptibility difference (SI): {delta_chi:.3e}")
print(f"Uncorrected molar value: {delta_chi / concentration:.4e} m^3/mol")
print(f"Solvent term for the solute mass: {mass_corr:.3e} m^3/mol")
print(f"Density term: {density_corr:.3e} m^3/mol")
print(f"Molar susceptibility: {chi_M:.4e} m^3/mol")
print(f"Paramagnetic molar part: {chi_para:.4e} m^3/mol")
print(f"Same, Gaussian: {chi_para * 1e6 / (4 * np.pi):.5f} cm^3/mol")
print(f"Effective moment: {mu_eff:.3f} Bohr magnetons")
print(f"Moment without corrections: {mu_uncorrected:.3f} Bohr magnetons")
print(f"Spin-only moment, S = 2: {mu_spin_2:.3f} Bohr magnetons")
print(f"Spin-only moment, S = 5/2: {mu_spin_52:.3f} Bohr magnetons")
print(f"Simulated S = 5/2 shift: {simulated_shift:.1f} Hz")
print(f"Moment recovered from it: {mu_recovered:.3f} Bohr magnetons")
print("PERPENDICULAR MAGNET AND TUBE ENDS")
print(f"Mean perpendicular shift: {perp_shift:.1f} Hz")
print(f"Unspun amplitude at inner wall, glass neglected: {ring_amplitude:.1f} Hz")
print(f"Tube half-length: {tube_half_length:.0f} mm")
print(f"Tube radius: {tube_radius:.0f} mm")
print(f"Tube-centre demagnetizing factor: {N_tube:.5f}")
print(f"Shift reduction at centre, separate tubes: {300 * N_tube:.2f} percent")
print("checks complete")
```

Running it gives:

```
TESTS OF THE SHAPE FACTORS (dimensionless)
Lattice sum, sphere: -0.0000
Lattice sum, long parallel cylinder: 0.3315
Lattice sum, long perpendicular cylinder: -0.1657
Short parallel cylinder, lattice sum: 0.2260
Short parallel cylinder, formula: 0.2270
Surface-charge H/M, sphere: -0.333333
Surface-charge H/M, perpendicular cylinder: -0.500000
Cluster, largest field among sampled rotations: 0.4060
Cluster average, isotropic moments: 2.1e-17
Cluster average, anisotropic moments: 0.1067
Sphere B_nuc/B0 at chi = 0.5: 1.000000
MODEL INPUTS
Proton frequency: 400 MHz
Applied field: 9.395 T
Observed parallel shift: 240 Hz
Concentration: 10 mol/m^3
Temperature: 300 K
Solvent susceptibility (SI): -9.00e-06
Solvent density: 1000 kg/m^3
Solution density: 1002 kg/m^3
Solute molar mass: 0.400 kg/mol
Solute diamagnetism: -2.50e-09 m^3/mol
SOLVENT SHIFT BY SHAPE
Solvent shift, sphere: 0.000 ppm in size, sign 0
Solvent shift, parallel: 3.000 ppm in size, sign -1
Solvent shift, perpendicular: 1.500 ppm in size, sign 1
EVANS RESULT
Susceptibility difference (SI): 1.800e-06
Uncorrected molar value: 1.8000e-07 m^3/mol
Solvent term for the solute mass: -3.600e-09 m^3/mol
Density term: 1.800e-09 m^3/mol
Molar susceptibility: 1.7820e-07 m^3/mol
Paramagnetic molar part: 1.8070e-07 m^3/mol
Same, Gaussian: 0.01438 cm^3/mol
Effective moment: 5.873 Bohr magnetons
Moment without corrections: 5.862 Bohr magnetons
Spin-only moment, S = 2: 4.899 Bohr magnetons
Spin-only moment, S = 5/2: 5.916 Bohr magnetons
Simulated S = 5/2 shift: 241.9 Hz
Moment recovered from it: 5.896 Bohr magnetons
PERPENDICULAR MAGNET AND TUBE ENDS
Mean perpendicular shift: -120.0 Hz
Unspun amplitude at inner wall, glass neglected: 360.0 Hz
Tube half-length: 20 mm
Tube radius: 2 mm
Tube-centre demagnetizing factor: 0.00496
Shift reduction at centre, separate tubes: 1.49 percent
checks complete
```
